# Aliasing and shifts in Brillouin-zone meshes: a program that tests the result

```python
"""
Result under test: on the mesh k = sum_i (n_i + s_i)/N_i b_i, n_i = 0..N_i-1,
the average of exp(i k.R), R = sum_i m_i a_i, is zero unless N_i divides m_i
for all i; then, with m_i = N_i l_i, it equals exp(2 pi i l.s).
Consequently the error of a mesh average of f(k) = sum_R f_R exp(i k.R) is
the sum over nonzero superlattice vectors L of f_L exp(2 pi i l.s), and a
suitable shift s cancels the contribution of the shortest vectors L.

Symbols: a_i, b_i direct and reciprocal primitive vectors (rows of arrays),
s shift in mesh steps, S(s) sum of exp(2 pi i l.s) over one star of vectors.
Model: rock-salt two-band insulator, site energies +D and -D, hopping t,
cubic lattice constant 1; its lower band energy is averaged over the zone.
"""
import itertools
from functools import lru_cache
from math import factorial
import numpy as np
from scipy.special import binom

SC = np.eye(3)
FCC = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
BCC = 0.5 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])


def make_mesh(cell, divisions, shift):
    """Cartesian k-points of the shifted mesh."""
    reciprocal = 2 * np.pi * np.linalg.inv(cell).T
    n = np.array(list(itertools.product(*[range(d) for d in divisions])))
    return ((n + np.array(shift)) / np.array(divisions)) @ reciprocal


# --- plane waves on a triclinic lattice, unequal divisions, generic shift ---
triclinic = np.array([[1.0, 0.1, 0.0], [0.3, 1.2, 0.1], [-0.2, 0.4, 0.9]])
divisions = np.array([2, 3, 4])
generic_shift = np.array([0.17, 0.38, 0.71])
m = np.array(list(itertools.product(range(-8, 9), repeat=3)))
k = make_mesh(triclinic, divisions, generic_shift)
mesh_average = np.exp(1j * (m @ triclinic) @ k.T).mean(axis=1)
in_superlattice = np.all(m % divisions == 0, axis=1)
formula = np.where(in_superlattice,
                   np.exp(2j * np.pi * (m / divisions) @ generic_shift), 0)
plane_wave_deviation = np.abs(mesh_average - formula).max()
assert plane_wave_deviation < 1e-12

# exact zone average of each one-dimensional factor, by Gauss quadrature
x, w = np.polynomial.legendre.leggauss(60)
for order in range(-8, 9):
    integral = np.sum(0.5 * w * np.exp(2j * np.pi * order * 0.5 * (x + 1)))
    assert abs(integral - (order == 0)) < 1e-12

print("Plane-wave test, divisions:", *divisions)
print("lattice vectors R tested:", len(m))
print("of these in the superlattice:", int(in_superlattice.sum()))
print(f"largest deviation from formula: {plane_wave_deviation:.1e}")


# --- star sums, with the neighbours found from their lengths ---
def star(cell, number):
    """Integer coordinates of the vectors in the given neighbour shell."""
    l = np.array(list(itertools.product(range(-3, 4), repeat=3)))
    length2 = np.round(np.sum((l @ cell) ** 2, axis=1), 8)
    return l[length2 == np.unique(length2)[number]]


def star_sum(vectors, shift):
    total = np.exp(2j * np.pi * vectors @ np.array(shift)).sum()
    assert abs(total.imag) < 1e-12
    return total.real


def sc_formula(s):
    return 2 * np.cos(2 * np.pi * s).sum()


def fcc_formula(s):
    d = np.array([s[0] - s[1], s[1] - s[2], s[0] - s[2]])
    return 2 * (np.cos(2 * np.pi * s).sum() + np.cos(2 * np.pi * d).sum())


def bcc_formula(s):
    return 2 * (np.cos(2 * np.pi * s).sum() + np.cos(2 * np.pi * s.sum()))


half_shifts = list(itertools.product((0, 0.5), repeat=3))
shift_grid = np.array(list(itertools.product(range(8), repeat=3))) / 8
print("First star: size, min S, mean S, half-step shifts (of 8) with S=0")
for name, cell, closed_form in (("sc", SC, sc_formula),
                                ("fcc", FCC, fcc_formula),
                                ("bcc", BCC, bcc_formula)):
    first = star(cell, 1)
    assert abs(star_sum(first, generic_shift)
               - closed_form(generic_shift)) < 1e-12
    values = np.array([star_sum(first, s) for s in shift_grid])
    assert abs(values.mean()) < 1e-12 and values.min() < 0
    zeros = sum(abs(star_sum(first, s)) < 1e-12 for s in half_shifts)
    print(f"{name}: {len(first)}, {values.min():.1f}, "
          f"{abs(values.mean()):.1f}, {zeros}")

L_SHIFT, X_SHIFT, QUARTER = (0.5,) * 3, (0.5, 0.5, 0), (0.25,) * 3
assert abs(star_sum(star(SC, 1), QUARTER)) < 1e-12
assert abs(star_sum(star(FCC, 1), L_SHIFT)) < 1e-12
assert abs(star_sum(star(BCC, 1), (0.5, 0, 0))) < 1e-12
assert abs(star_sum(star(BCC, 1), X_SHIFT)) < 1e-12
print(f"sc S at (1/2,1/2,1/2): {star_sum(star(SC, 1), L_SHIFT):.1f}")
print(f"sc |S| at (1/4,1/4,1/4): {abs(star_sum(star(SC, 1), QUARTER)):.1f}")
print("fcc S of stars 1 and 2 (rounded to integers):")
for label, s in (("(0,0,0)", (0, 0, 0)), ("(1/2,1/2,0)", X_SHIFT),
                 ("(1/2,1/2,1/2)", L_SHIFT)):
    print(f"  {label}:", *[round(star_sum(star(FCC, j), s)) for j in (1, 2)])


# --- simple cubic: quarter-shifted N mesh against half-shifted 2N mesh ---
def sc_function(k):
    c = np.cos(k)
    return np.exp(0.5 * c.sum(axis=1) + 0.3 * c.prod(axis=1))


quarter_mean = sc_function(make_mesh(SC, (3,) * 3, QUARTER)).mean()
double_mean = sc_function(make_mesh(SC, (6,) * 3, L_SHIFT)).mean()
assert abs(quarter_mean - double_mean) < 1e-12
print(f"sc test function, N=3 quarter shift: {quarter_mean:.10f}")
print(f"sc test function, N=6 half shift: {double_mean:.10f}")

# --- rock-salt insulator: Fourier coefficients without any k-mesh ---
t, D = 0.5, 4.0
MAX_STEPS = 140


@lru_cache(maxsize=None)
def line_walks(distance):
    """Walks on a line ending at distance, divided by (steps)!."""
    out = np.zeros(MAX_STEPS + 1)
    for steps in range(distance, MAX_STEPS + 1, 2):
        out[steps] = 1 / (factorial((steps - distance) // 2)
                          * factorial((steps + distance) // 2))
    return out


@lru_cache(maxsize=None)
def coefficient(x, y, z):
    """f_R of the lower band, R = (x,y,z)/2, by binomial expansion."""
    product = np.convolve(line_walks(x), line_walks(y))[:MAX_STEPS + 1]
    product = np.convolve(product, line_walks(z))[:MAX_STEPS + 1]
    return -D * sum(binom(0.5, n) * (t / D) ** (2 * n)
                    * float(factorial(2 * n)) * product[2 * n]
                    for n in range(MAX_STEPS // 2 + 1))


def band_average(N, shift):
    """Mesh average of the lower eigenvalue of the Bloch Hamiltonian."""
    k = make_mesh(FCC, (N,) * 3, shift)
    g = 2 * t * np.cos(k / 2).sum(axis=1)
    H = np.zeros((len(k), 2, 2))
    H[:, 0, 0], H[:, 1, 1] = D, -D
    H[:, 0, 1] = H[:, 1, 0] = g
    return np.linalg.eigvalsh(H)[:, 0].mean()


q_vectors = np.array([q for q in itertools.product(range(-6, 7), repeat=3)
                      if sum(q) % 2 == 0 and any(q)])
l_vectors = np.rint(0.5 * q_vectors @ np.linalg.inv(FCC))


def alias_error(N, shift):
    """Sum of f_L times phase over nonzero superlattice vectors."""
    f = np.array([coefficient(*sorted(int(N * abs(c)) for c in q))
                  for q in q_vectors])
    return np.sum(f * np.cos(2 * np.pi * l_vectors @ np.array(shift)))


exact = coefficient(0, 0, 0)
assert abs(band_average(16, (0, 0, 0)) - exact) < 1e-11
print(f"Insulator: t = {t} eV, D = {D} eV")
print(f"exact zone average: {exact:.9f} eV")
for N in (2, 3, 4):
    f1, f2 = coefficient(0, N, N), coefficient(0, 0, 2 * N)
    print(f"N={N}: f1 = {1e6*f1:.5f} ueV, f2 = {1e6*f2:.5f} ueV")
    errors = []
    for label, s in (("(0,0,0)", (0, 0, 0)), ("(1/2,1/2,0)", X_SHIFT),
                     ("(1/2,1/2,1/2)", L_SHIFT)):
        error = band_average(N, s) - exact
        predicted = alias_error(N, s)
        assert abs(error - predicted) < 1e-11
        errors.append(error)
        leading = sum(star_sum(star(FCC, j), s) * f
                      for j, f in ((1, f1), (2, f2)))
        print(f"  {label}: error {1e6*error:.4f} ueV, "
              f"two stars {1e6*leading:.4f} ueV")
    assert abs(errors[2]) < 0.2 * abs(errors[0])
    assert abs(errors[2] + 6 * f2) < 0.1 * abs(6 * f2)
    print(f"  |error| ratio (0,0,0) to (1/2,1/2,1/2): "
          f"{abs(errors[0] / errors[2]):.1f}")

# --- symmetry operations that keep an fcc mesh, and irreducible points ---
cubic_group = [np.eye(3)[list(p)] * np.array(signs)
               for p in itertools.permutations(range(3))
               for signs in itertools.product((1, -1), repeat=3)]


def reduce_mesh(N, shift):
    """Number of kept operations, and representatives with their weights."""
    k = make_mesh(FCC, (N,) * 3, shift)
    labels = []
    for operation in cubic_group:
        index = (k @ operation) @ FCC.T / (2 * np.pi) * N - np.array(shift)
        if np.abs(index - np.rint(index)).max() < 1e-8:
            index = np.rint(index).astype(int) % N
            labels.append(index @ np.array([N * N, N, 1]))
    representatives, weights = np.unique(np.min(labels, axis=0),
                                         return_counts=True)
    return len(labels), k[representatives], weights


print("fcc N=4 mesh: points, operations kept, irreducible points")
for label, s in (("(0,0,0)", (0, 0, 0)), ("(1/2,1/2,1/2)", L_SHIFT)):
    kept, points, weights = reduce_mesh(4, s)
    g = 2 * t * np.cos(points / 2).sum(axis=1)
    reduced = np.average(-np.sqrt(D**2 + g**2), weights=weights)
    assert abs(reduced - band_average(4, s)) < 1e-12
    print(f"  {label}: {weights.sum()}, {kept}, {len(points)}")

print("no test failed")
```

Running it gives:

```
Plane-wave test, divisions: 2 3 4
lattice vectors R tested: 4913
of these in the superlattice: 225
largest deviation from formula: 1.0e-14
First star: size, min S, mean S, half-step shifts (of 8) with S=0
sc: 6, -6.0, 0.0, 0
fcc: 12, -4.0, 0.0, 4
bcc: 8, -8.0, 0.0, 6
sc S at (1/2,1/2,1/2): -6.0
sc |S| at (1/4,1/4,1/4): 0.0
fcc S of stars 1 and 2 (rounded to integers):
  (0,0,0): 12 6
  (1/2,1/2,0): -4 6
  (1/2,1/2,1/2): 0 -6
sc test function, N=3 quarter shift: 1.2153850951
sc test function, N=6 half shift: 1.2153850951
Insulator: t = 0.5 eV, D = 4.0 eV
exact zone average: -4.177961582 eV
N=2: f1 = 522.44466 ueV, f2 = 79.67322 ueV
  (0,0,0): error 6796.9720 ueV, two stars 6747.3752 ueV
  (1/2,1/2,0): error -1625.2200 ueV, two stars -1611.7393 ueV
  (1/2,1/2,1/2): error -475.9624 ueV, two stars -478.0393 ueV
  |error| ratio (0,0,0) to (1/2,1/2,1/2): 14.3
N=3: f1 = -9.28192 ueV, f2 = -0.37284 ueV
  (0,0,0): error -113.4635 ueV, two stars -113.6201 ueV
  (1/2,1/2,0): error 34.8382 ueV, two stars 34.8907 ueV
  (1/2,1/2,1/2): error 2.2369 ueV, two stars 2.2370 ueV
  |error| ratio (0,0,0) to (1/2,1/2,1/2): 50.7
N=4: f1 = 0.18091 ueV, f2 = 0.00187 ueV
  (0,0,0): error 2.1828 ueV, two stars 2.1821 ueV
  (1/2,1/2,0): error -0.7126 ueV, two stars -0.7124 ueV
  (1/2,1/2,1/2): error -0.0112 ueV, two stars -0.0112 ueV
  |error| ratio (0,0,0) to (1/2,1/2,1/2): 194.3
fcc N=4 mesh: points, operations kept, irreducible points
  (0,0,0): 64, 48, 8
  (1/2,1/2,1/2): 64, 12, 10
no test failed
```
